# Choosing an outgoing-wave boundary or WKB for inversion-layer tunnelling lifetimes

A solver for a transistor's inversion layer can close its quantum region with a hard wall or open it to the gate with an outgoing wave. The open setting gives a complex energy $E=E_r-i\Gamma/2$ and the lifetime $\tau=\hbar/\Gamma$. For a nearly opaque oxide, a closed calculation followed by a semiclassical estimate gives almost the same rate:

$$\frac1\tau=\frac{\Gamma}{\hbar}\simeq fT,\qquad f=\frac{eF}{2\hbar k_s},$$

$$T=\frac{4v_sv_0}{v_s^2+v_0^2}\;\frac{4v_gv_d}{v_g^2+v_d^2}\;e^{-2S}.$$

Here $f$ is the attempt frequency in a well of uniform field $F$, and $T$ is the WKB escape probability with both oxide faces included. For the 1.5 nm oxide treated below, the two rates differ by 0.2%. The bare exponential $e^{-2S}$ has no such accuracy in general.

## What the open setting solves

Silicon fills $z>0$, the oxide $-d<z<0$ and the gate $z<-d$. Energies are measured from the silicon band edge at the interface. The electron's potential energy is $eFz$ in silicon, $\Phi+eF_{ox}z$ in the oxide and $-eF_{ox}d$ in the gate. The masses along $z$ are $m_s$, $m_{ox}$ and $m_g$. The model has one parabolic valley, no in-plane momentum and empty final states. Both $\psi$ and $\psi'/m$ are continuous, so the particle current is too.

With the time factor $e^{-iEt/\hbar}$, a wave moving into the gate is

$$\psi\propto e^{-ikz},\qquad k=\frac{\sqrt{2m_g(E+eF_{ox}d)}}{\hbar},\qquad \mathrm{Re}\,k>0.$$

The imaginary part of $k^2$ gives $2\,\mathrm{Re}k\,\mathrm{Im}k=-m_g\Gamma/\hbar^2$, so $\mathrm{Im}\,k<0$. Since $|e^{-ikz}|^2=e^{2z\,\mathrm{Im}k}$, the wave grows towards $z\to-\infty$. With $v_g=\hbar\,\mathrm{Re}k/m_g$, the growth is $e^{\Gamma|z|/(\hbar v_g)}$. Density at distance $|z|$ left the well a time $|z|/v_g$ earlier, when the well was fuller. The growth is therefore physical, but the state cannot be normalized over all space.

Normalize over $z>-d$ instead, with $N=\int_{-d}^{\infty}|\psi|^2dz$. The current $j=(\hbar/m)\,\mathrm{Im}(\psi^*\psi')$ vanishes deep in the silicon, and at the gate face it is $-J$, with $J=v_g|\psi(-d)|^2$. The probability in this region decays as $e^{-\Gamma t/\hbar}$, so continuity gives

$$-\frac{\Gamma}{\hbar}N=-J\quad\Rightarrow\quad \frac{\Gamma}{\hbar}=\frac{J}{N}. \tag{1}$$

This holds for any barrier in the model. The open boundary may sit anywhere in the flat part of the gate, because $\psi'/\psi=-ik$ at every point there. It must not sit where the potential still varies.

## From the boundary condition to the energy

In the oxide define

$$\ell_{ox}^3=\frac{\hbar^2}{2m_{ox}eF_{ox}},\qquad \xi(z)=\frac{z+(\Phi-E)/(eF_{ox})}{\ell_{ox}}.$$

The Schrödinger equation becomes $d^2\psi/d\xi^2=\xi\psi$, so $\psi=a\,\mathrm{Ai}(\xi)+b\,\mathrm{Bi}(\xi)$. Set $\psi(-d)=1$. Continuity of $\psi'/m$ fixes the slope $s=d\psi/d\xi=-ik\ell_{ox}m_{ox}/m_g$ at $\xi_d=\xi(-d)$. Since $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}=1/\pi$, the two conditions give

$$a=\pi[\mathrm{Bi}'(\xi_d)-s\,\mathrm{Bi}(\xi_d)],\qquad b=\pi[s\,\mathrm{Ai}(\xi_d)-\mathrm{Ai}'(\xi_d)].$$

In silicon the decaying solution is $\mathrm{Ai}(z/\ell-\varepsilon)$, with $\ell^3=\hbar^2/(2m_seF)$ and $\varepsilon=E/(eF\ell)$. Matching $\psi'/(m\psi)$ at $z=0$ and clearing denominators gives the equation to solve:

$$D(E)=\frac{\psi'(0^-)}{m_{ox}}\mathrm{Ai}(-\varepsilon)-\frac{\psi(0)}{m_s\ell}\mathrm{Ai}'(-\varepsilon)=0. \tag{2}$$

A good start comes from the closed problem. A hard wall at $z=0$ gives $E_{hw}=a_1eF\ell$, where $-a_1$ is the first zero of $\mathrm{Ai}$. A thick oxide has $\psi'(0^-)\simeq\kappa_0\psi(0)$, with $\kappa_0=\sqrt{2m_{ox}(\Phi-E)}/\hbar$. On the silicon side this means

$$\frac{\psi(0)}{\psi'(0^+)}=\delta=\frac{m_{ox}}{m_s\kappa_0}.$$

The nearly straight wave function extrapolates to zero at $z=-\delta$. Setting $-\delta/\ell-\varepsilon=-a_1$ gives $E\simeq E_{hw}-eF\delta$.

From two nearby real energies around this value, iterate

$$E_{n+1}=E_n-D(E_n)\frac{E_n-E_{n-1}}{D(E_n)-D(E_{n-1})}.$$

The complex slope $s$ makes $D$ complex, and this moves the energy off the real axis. The remaining error in $E$ must be small compared with $\Gamma$, not merely with $E_r$. Stopping when the step falls below $\Gamma$ is a safe rule; because the secant iteration converges faster than linearly, the error after a step is much smaller than the step itself. If $\Gamma$ approaches the rounding error of the solver, use (1) with the wave function at real $E_r$: the ratio $J/N$ does not require a tiny imaginary part to be extracted from a large energy.

## Why the classical attempt frequency works

Take $E$ real in the well, since $\Gamma\ll E_r$, and write $\psi(z)=\mathrm{Ai}(z/\ell-\varepsilon)$. Because $\mathrm{Ai}''=x\mathrm{Ai}$,

$$\frac{d}{dx}\left(x\mathrm{Ai}^2-\mathrm{Ai}'^2\right)=\mathrm{Ai}^2+2x\mathrm{Ai}\mathrm{Ai}'-2\mathrm{Ai}'\mathrm{Ai}''=\mathrm{Ai}^2.$$

The probability in silicon is therefore

$$N_s=\int_0^\infty\psi^2dz=\ell\left[\varepsilon\mathrm{Ai}(-\varepsilon)^2+\mathrm{Ai}'(-\varepsilon)^2\right].$$

Let $k_s=\sqrt{2m_sE}/\hbar$. The definitions give $k_s^2=\varepsilon/\ell^2$, while $\psi'(0^+)=\mathrm{Ai}'(-\varepsilon)/\ell$. Hence $N_s=\ell^3[k_s^2\psi(0)^2+\psi'(0^+)^2]$.

Next, represent the value and slope at the interface by a local standing wave, $Ae^{-ik_sz}+A^*e^{ik_sz}$. Then $\psi(0)=2\,\mathrm{Re}A$ and $\psi'(0^+)=2k_s\,\mathrm{Im}A$, so the bracket equals $4k_s^2|A|^2$. With $v_s=\hbar k_s/m_s$, the incident current per electron in the silicon is

$$f=\frac{v_s|A|^2}{N_s}=\frac{\hbar}{4m_s\ell^3k_s}=\frac{eF}{2\hbar k_s}.$$

A classical electron leaves the interface with momentum $\hbar k_s$ and returns with $-\hbar k_s$ under the force $eF$, after a time $2\hbar k_s/(eF)$. For a linear well the quantum and classical frequencies thus coincide even in the ground state, provided both are evaluated at the same real energy. For the correct value, that energy must include the penetration shift.

Defining $T=J/(v_s|A|^2)$ and inserting it in (1) gives

$$\frac{\Gamma}{\hbar}=fT\,\frac{N_s}{N}. \tag{3}$$

The last factor, slightly below 1, accounts for the small probability inside the oxide, which the simple product $fT$ ignores.

## The escape probability

Let $\kappa(z)=\sqrt{2m_{ox}(\Phi+eF_{ox}z-E)}/\hbar$ and $S=\int_{-d}^0\kappa\,dz$. Define $v_0$ and $v_d$ as $\hbar\kappa/m_{ox}$ at the silicon and gate faces. They have units of velocity but describe decay, not motion.

At the silicon face, $\psi'(0^+)=(m_s/m_{ox})\kappa_0\psi(0)$, so

$$|A|^2=\frac14\left[\psi(0)^2+\frac{\psi'(0^+)^2}{k_s^2}\right]=\frac{\psi(0)^2}{4}\left(1+\frac{v_0^2}{v_s^2}\right).$$

In the oxide, the leading WKB form is

$$\psi=\kappa^{-1/2}\left[Ce^{\int_{-d}^z\kappa dz'}+Be^{-\int_{-d}^z\kappa dz'}\right].$$

Neglecting the slope of $\kappa$, the gate condition is $v_d(C-B)=-iv_g(C+B)$. Solving for $B$ gives $C+B=2v_dC/(v_d-iv_g)$. At the silicon face the $C$ term dominates, so $|\psi(0)|^2=|C|^2e^{2S}/\kappa_0$. Therefore

$$|\psi(-d)|^2=|\psi(0)|^2\frac{\kappa_0}{\kappa_d}\,\frac{4v_d^2}{v_d^2+v_g^2}\,e^{-2S}.$$

Multiply by $v_g$, divide by $v_s|A|^2$, and use $\kappa_0/\kappa_d=v_0/v_d$. The result is the $T$ stated at the start. Each of the two face factors in $T$ is at most 2, a value reached when its two velocities are equal.

Integrating the square root gives

$$2S=\frac{4\sqrt{2m_{ox}}}{3\hbar eF_{ox}}\left[(\Phi-E)^{3/2}-(\Phi-E-eF_{ox}d)^{3/2}\right].$$

This form requires $eF_{ox}d<\Phi-E$, the direct-tunnelling regime. Near equality, $\kappa_d\to0$ and the WKB treatment of the gate face fails. For a much thicker oxide the electron emerges inside the oxide at a smooth turning point. The standard WKB connection there gives an outgoing current $\hbar|C|^2/m_{ox}$. If reflection from the gate is neglected, the gate factor becomes 1 and the second term in $2S$ disappears. This is the Fowler–Nordheim limit. With the abrupt, collision-free gate face of this model that reflection is not small: for the example below, at thicknesses tried between 6 and 10 nm, this formula gives between about 0.6 and 2.1 times the open rate. The open setting needs no such change of formula.

## A worked transistor

Take an n+ polysilicon/SiO₂/(100) silicon structure with $N_{inv}=10^{13}$ cm⁻² and $N_{dep}=10^{12}$ cm⁻². The oxide has $d=1.5$ nm, $\Phi=3.1$ eV and $m_{ox}=0.5\,m_0$; $m_s=m_g=0.916\,m_0$. These are rough typical values.

All the silicon charge contributes to the oxide field, $F_{ox}=e(N_{dep}+N_{inv})/\varepsilon_{ox}=5.10$ MV/cm. In the well, an electron feels the depletion charge and the inversion charge lying deeper than itself. If $Q$ is the fraction of inversion charge nearer the interface, averaging over that charge gives $\int_0^1(1-Q)dQ=1/2$. Thus $F=e(N_{dep}+N_{inv}/2)/\varepsilon_s=0.928$ MV/cm.

The hard-wall level is 0.1660 eV, and penetration lowers it to 0.1579 eV. Five secant steps then give $E_r=0.1579$ eV and $\Gamma=7.066\times10^{-10}$ eV, so

$$\tau=\frac{6.582\times10^{-16}\ \mathrm{eV\,s}}{7.066\times10^{-10}\ \mathrm{eV}}=9.31\times10^{-7}\ \mathrm{s}=0.931\ \mu\mathrm{s}.$$

For the semiclassical route, $\ell=0.7653$ nm gives $k_s=1.95$ nm⁻¹ and $f=3.618\times10^{13}$ s⁻¹. The exponent is $2S=17.37$, and

$$T=0.6651\times1.5630\times2.859\times10^{-8}=2.972\times10^{-8}.$$

The product $fT=1.0755\times10^6$ s⁻¹ exceeds the complex-energy rate, $1.0736\times10^6$ s⁻¹, by 0.18%. Equation (3) explains most of this: 0.14% of the probability lies in the oxide. The WKB value of $T$ is 0.03% above that extracted from the wave function, and the frequency differs by 0.01%.

With both fields, and hence the charges, held fixed, changing the thickness gives:

| $d$ (nm) | $\tau$ (s) | $fT\tau$ | $fe^{-2S}\tau$ |
|---|---|---|---|
| 1.0 | $4.42\times10^{-9}$ | 1.002 | 1.118 |
| 1.5 | $9.31\times10^{-7}$ | 1.002 | 0.964 |
| 2.0 | $1.50\times10^{-4}$ | 1.002 | 0.869 |
| 2.5 | $1.78\times10^{-2}$ | 1.002 | 0.807 |

The bare exponential is nearly right at 1.5 nm because the face factors multiply to 1.04. A thicker oxide lowers the gate floor, which raises $v_g$ and reduces $v_d$. Over this range $v_g<v_d$, so the two approach each other and the gate factor rises. The near-cancellation does not persist. It also depends on the gate mass, which is poorly defined for polysilicon 0.9 eV above its band edge. With $m_g=0.26\,m_0$ at 1.5 nm the rate rises by 28%, $fT\tau$ becomes 0.996 and $fe^{-2S}\tau$ becomes 0.75.

Two numerical tests address the open setting itself. A finite-difference lattice with an outgoing lattice wave, extrapolated from spacings of 0.01 and 0.005 nm, reproduces $E_r$ and $\Gamma$ to the digits quoted above. A separate time propagation used the same fields and masses with a 1.0 eV, 0.5 nm barrier and a 200 nm gate. It started in the lowest state of a well closed at the gate face. The survival probability, fitted from 0.15 to 0.7 ps, decayed at $3.567\times10^{12}$ s⁻¹, against $3.574\times10^{12}$ s⁻¹ from the complex energy.

## Which setting to use

Use a closed boundary when only the level and charge density are needed and $\Gamma$ is negligible beside the level spacings. Place the wall at the gate face. A wall at the silicon face puts the level too high, here by 8 meV, unless the penetration shift is added. A closed boundary gives no lifetime by itself. Add $fT$ when the well is close to linear, $e^{-2S}\ll1$, and $\kappa$ changes slowly over one decay length. The last condition is

$$\eta=\frac{|\kappa'|}{2\kappa^2}=\frac{eF_{ox}}{4\kappa(\Phi+eF_{ox}z-E)}\ll1.$$

In the example $\eta$ is about 0.007 at the silicon face and 0.011 at the gate face. Use the open boundary for a low or very thin barrier, near the change to Fowler–Nordheim tunnelling, or when reflections inside a layered oxide matter. For layers, replace the single oxide solution by one matched solution per layer.

Arithmetic precision is not a difficulty at 1.5 nm: reducing it from 30 to 15 digits in a multiprecision library changes $\Gamma$ by a relative $7\times10^{-10}$, and ordinary double-precision Airy routines give $\Gamma$ to about $10^{-8}$. At 2.5 nm, $\Gamma=\hbar/\tau$ has fallen to about $4\times10^{-14}$ eV, so the tolerance and the flux formula (1) deserve attention. Ordinary double precision then gives $\Gamma$ from (2) to about $10^{-5}$ to $10^{-4}$, and at 3 nm only to several per cent.

## What the lifetime means for a real device

If all inversion electrons had the ground-state rate, the leakage would be $eN_{inv}/\tau=1.72$ A/cm². Oxides this thin do leak at roughly 1 to 10 A/cm² near 1 V, but that rough agreement does not validate the parameters. Changing $m_{ox}$ to $0.4\,m_0$ multiplies the rate by 5.2; removing 0.1 nm of oxide multiplies it by 2.9. A static image-force estimate with silicon on both sides, applied to the exponent alone, gives 3.9; the same estimate gives 6.5 for a metallic gate and about 18 with the optical oxide permittivity 2.13, so only its order of magnitude is meaningful. These are separate changes, not factors to be multiplied together.

The assumption of a single occupied level also fails at 300 K. The linear-well model places 28% of the electrons in the lowest side-valley level, whose lifetime is 0.133 μs with $m_s=m_g=0.19\,m_0$. The population-averaged rate is 2.7 times the ground-state rate. This overestimates the side-valley contribution, because the extra oxide barrier due to their large in-plane crystal momentum is omitted. If that barrier suppressed side-valley escape altogether, the average would instead fall to roughly three quarters of the ground-state rate. These shares are not self-consistent: a Hartree well at 300 K puts about 37% of the electrons in the side valleys, and the two ratios, taken to that well's own ground-state rate, become about 2.1 and 0.6.

Other corrections are smaller here. A self-consistent Hartree well, with one filled subband, raises the hard-wall level to 0.214 eV. Putting this energy shift into the linear-well formula raises the rate by 21%. That figure is only a rough estimate, because the formula ignores how penetration changes the charge and the field near the interface; with penetration included self-consistently the level is 0.199 eV and the increase is 17%. A mean in-plane energy of 31.5 meV, the zero-temperature value for one filled subband, raises the rate by 7.5%, since the in-plane mass is smaller in silicon than in the oxide. Gate depletion for $10^{20}$ donors per cm³, treated as an abrupt 0.094 V drop, adds 3%, but this increase comes from the abruptness: the same drop spread over the depletion width of about 1 nm changes the rate by less than 1%.

Collisions occur far more often than escape: a rough mobility of 200 cm²/Vs implies a collision time of 22 fs. The width $\Gamma$ is therefore not the observable linewidth of the level. It still serves as an escape rate because the rate varies slowly with energy; raising the energy by the collision broadening, roughly 30 meV, changes the estimate by only about 12%. This argument assumes that the line shape falls off faster than a Lorentzian far from the level; Lorentzian tails kept up to 2 eV above the level would multiply the averaged rate by about 3.5.

Finally, $\tau$ is the time for one electron to escape, not the time to oxide failure. Predicting failure needs a model of defect creation, which neither setting contains. For leakage, the choice between the open boundary and $fT$ matters at the 0.2% level in this example, while the changes of oxide thickness and mass tried above matter by factors of about 3 to 5. The subband populations also matter far more than 0.2%, but the size and direction of their effect depend on the side-valley barrier. Further values are in the numerical output, where the thickness $d$ is labelled t.

## Numbers as computed

```
inversion, depletion density: 1.00e+13, 1.00e+12 cm^-2
permittivities Si, SiO2: 11.7, 3.9
oxide thickness 1.5 nm, barrier 3.1 eV
masses Si, oxide, gate: 0.916, 0.5, 0.916 m0
well field F: 0.928 MV/cm
oxide field Fox: 5.104 MV/cm
oxide voltage drop: 0.7656 V
Airy length in silicon: 0.7653 nm
hard-wall level: 0.16604 eV
starting energy with penetration: 0.15788 eV
complex energy, real part Er: 0.157916 eV
width Gamma: 7.06626e-10 eV, secant steps: 5
open lattice: Er 0.157916 eV, Gamma 7.06626e-10 eV
Gamma relative change at 15 digits: 7.1e-10
decay rate: 1.0736e+06 1/s
lifetime: 9.3149e-07 s = 0.9315 us
flux over norm: 1.0736e+06 1/s
probability inside oxide: 1.383e-03
attempt frequency from wave: 3.61770e+13 1/s
attempt frequency, classical at starting energy: 3.61809e+13 1/s
transmission from wave: 2.9716e-08
WKB exponent 2S: 17.3701, exp(-2S): 2.8594e-08
interface factors Si, gate: 0.6651, 1.5630
WKB transmission with factors: 2.9725e-08
WKB rate: 1.0755e+06 1/s, lifetime 0.9298 us
t (nm) | lifetime (s) | WKB/exact rate | bare WKB/exact rate
1.0 | 4.4236e-09 | 1.0016 | 1.1178
1.5 | 9.3149e-07 | 1.0018 | 0.9637
2.0 | 1.4989e-04 | 1.0018 | 0.8687
2.5 | 1.7810e-02 | 1.0016 | 0.8073
time test: barrier 1.0 eV, thickness 0.5 nm
time test rates: propagated 3.5668e+12, complex energy 3.5736e+12 1/s
leakage current density, ground state only: 1.720 A/cm^2
Neglected effects, factor on the ground-state rate:
oxide mass 0.4 m0: 5.244
oxide thinner by 0.1 nm: 2.857
static image force (exponent only): 3.856
mean in-plane energy 31.5 meV (T=0): 1.075
Hartree hard-wall level 0.2144 eV: 1.206
Hartree mean field from wall slope: 0.928 MV/cm
gate donors 1.0e+20 cm^-3, depletion drop 0.0936 V
that drop taken as abrupt: 1.030
mobility 200 cm^2/Vs: collision time 21.6 fs
energy raised by broadening 30.5 meV: 1.125
levels 0, 1, side-valley 0: 0.1579, 0.2821, 0.2431 eV
their lifetimes: 0.9315, 0.5761, 0.1328 us
their shares at 300 K: 0.704, 0.015, 0.281
population-averaged rate / ground-state rate: 2.701
```
